**Friedel sum rule and electron-wind force: numerical companion**

The program tests the sum rule Z = (2/π) Σ(2l+1) δ_l(k_F) and the wind force F = n k_F σ_tr v_d, with σ_tr = (4π/k_F²) Σ(l+1) sin²(δ_l − δ_{l+1}). Here Z is the number of displaced electrons, δ_l the phase shifts, k_F the Fermi wavenumber, n the electron density, σ_tr the transport cross section and v_d the drift velocity. It asserts that the charge counted from integrated densities and bound states agrees with the phase-shift sum for a shallow and a deep Gaussian well. It also asserts that the force computed from the full wavefunction, the angular integral of the scattering amplitude and a numerically displaced Fermi sphere agree with the formulas, and that random phase sets obeying the sum rule respect the lower bound on σ_tr. For a charge of 1 and a Fermi energy of 10 eV, Thomas–Fermi screening gives a Friedel charge of 1.296, and tuning the screening length to the sum rule reduces the wind valence in magnitude, from −55 to −47 in the chosen host. Two Gaussian wells tuned to the same charge give −11 and −2.6, so the sum rule constrains the wind without determining it. The last lines of output size effects that the model neglects, among them host relaxation and rescattering by a neighbouring atom.

## Verification by program

```python
"""
Friedel sum rule and the electron-wind force on an impurity in a metal.

Results under test (atomic units, free-electron gas, spherical potential V):
  displaced electrons  Z = (2/pi) sum_l (2l+1) delta_l(kF)
  wind force           F = n kF sigma_tr v_drift
  sigma_tr = (4 pi/kF^2) sum_l (l+1) sin^2(eta_l), eta_l = delta_l - delta_(l+1)
  sum rule in the same variables: sum_l (l+1)^2 eta_l = pi Z/2
delta_l: phase shift, continuous from zero as V is switched on;
kF: Fermi wavenumber; n: electron density; sigma_tr: transport cross section.
Radial functions u_l tend to sin(k r - l pi/2 + delta_l).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.interpolate import CubicSpline
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import eval_legendre, spherical_jn, spherical_yn

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10   # angstrom
DX = 0.004                                              # step in ln r


def solve(potential, k, strength, lmax, r_max):
    """Numerov integration in ln r; returns r, normalized u, phase mod pi."""
    k, strength = np.broadcast_arrays(
        np.atleast_1d(np.asarray(k, float)),
        np.atleast_1d(np.asarray(strength, float)))
    r = np.exp(np.arange(np.log(1e-4), np.log(r_max), DX))
    v = potential(r)
    l = np.arange(lmax + 1)[:, None]
    centrifugal = (l + 0.5) ** 2

    def factor(i):
        g = centrifugal + r[i] ** 2 * (2 * strength * v[i] - k ** 2)
        return 1 - DX ** 2 / 12 * g

    y = np.empty((r.size, lmax + 1, k.size))
    y[0] = 1.0
    y[1] = np.exp((l + 0.5) * DX)
    f_old, f_now = factor(0), factor(1)
    for i in range(1, r.size - 1):
        f_new = factor(i + 1)
        y[i + 1] = ((12 - 10 * f_now) * y[i] - f_old * y[i - 1]) / f_new
        f_old, f_now = f_now, f_new
    a, b = r.size - 13, r.size - 1
    qa, qb = y[a] / np.sqrt(r[a]), y[b] / np.sqrt(r[b])
    ja, jb = spherical_jn(l, k * r[a]), spherical_jn(l, k * r[b])
    na, nb = spherical_yn(l, k * r[a]), spherical_yn(l, k * r[b])
    det = na * jb - ja * nb
    reg = (na * qb - nb * qa) / det
    irr = (ja * qb - jb * qa) / det
    u = np.sqrt(r)[:, None, None] * y * (k / np.hypot(reg, irr))
    return r, u, np.arctan2(irr, reg)


def phases(potential, k, lmax=12):
    """Absolute phase shifts, followed while the potential is switched on."""
    d = solve(potential, k, np.linspace(0, 1, 17), lmax, 25.0)[2]
    d = np.unwrap(d, period=np.pi, axis=1)
    return d[:, -1] - d[:, 0]


def friedel(delta):
    return 2 / np.pi * np.sum((2 * np.arange(len(delta)) + 1) * delta)


def differences(delta):
    return delta - np.concatenate([delta[1:], np.zeros_like(delta[:1])])


def transport(delta, k):
    weights = np.arange(1, len(delta) + 1)
    return 4 * np.pi / k ** 2 * (weights @ np.sin(differences(delta)) ** 2)


def yukawa(kappa):
    return lambda r: -np.exp(-kappa * r) / r


def gaussian(depth, width):
    return lambda r: -depth * np.exp(-(r / width) ** 2)


# ---------- chosen parameters ----------
fermi_ev, resist_uohm_cm, current_ma_cm2, temperature = 10.0, 4.0, 1.0, 500.0
charge = 1.0
kF = np.sqrt(2 * fermi_ev / HARTREE)
density = kF ** 3 / (3 * np.pi ** 2)
kappa_tf = np.sqrt(4 * kF / np.pi)

# ---------- norm of a scattering state inside a sphere ----------
k0, dk = 0.6, 0.001
r, u, d = solve(gaussian(1.5, 1.5), [k0 - dk, k0, k0 + dk], 1, 0, 25.0)
d0 = np.unwrap(d[0], period=np.pi)
norm_direct = simpson(u[:, 0, 1] ** 2 * r, x=np.log(r))
slope = (d0[2] - d0[0]) / (2 * dk)
norm_formula = (r[-1] + slope) / 2 - np.sin(2 * (k0 * r[-1] + d0[1])) / (4 * k0)
assert abs(norm_direct - norm_formula) < 1e-3


# ---------- displaced charge counted from the density ----------
def counted_charge(potential):
    """Density change integrated with a smooth outer edge, plus bound states."""
    x, w = np.polynomial.legendre.leggauss(80)
    k, w = kF * (x + 1) / 2, kF * w / 2
    r, u, _ = solve(potential, k, 1.0, 8, 40.0)
    free = solve(potential, k, 0.0, 8, 40.0)[1]
    edge = np.clip((r - 8) / (r[-1] - 8), 0, 1)
    window = 0.5 * (1 + np.cos(np.pi * edge))
    inner = DX * np.einsum("r,rlk->lk", window * r, u ** 2 - free ** 2)
    scattering = 4 / np.pi * np.sum((2 * np.arange(9) + 1) * (inner @ w))
    h, bound = 0.02, 0
    grid = h * np.arange(1, 1001)
    for l in range(4):
        diag = 1 / h ** 2 + l * (l + 1) / (2 * grid ** 2) + potential(grid)
        off = np.full(grid.size - 1, -0.5 / h ** 2)
        levels = eigvalsh_tridiagonal(diag, off, select="v",
                                      select_range=(-20.0, -1e-6))
        bound += 2 * (2 * l + 1) * len(levels)
    return scattering + bound, bound


count_rows = []
for name, depth in (("shallow", 0.3), ("deep", 1.5)):
    well = gaussian(depth, 1.5)
    total, bound = counted_charge(well)
    from_phases = friedel(phases(well, kF))
    assert abs(total - from_phases) < 3e-3, (name, total, from_phases)
    count_rows.append((name, depth, total, bound, from_phases))
assert count_rows[0][3] == 0 and count_rows[1][3] > 0

# ---------- weak scattering: forward amplitude and volume integral of V ----------
weak = 0.02
delta_weak = phases(lambda r: weak * yukawa(kappa_tf)(r), kF)
volume = quad(lambda r: 4 * np.pi * r * np.exp(-kappa_tf * r), 0, np.inf)[0]
z_weak = friedel(delta_weak)
assert abs(z_weak / (weak * kF / np.pi ** 2 * volume) - 1) < 0.02
ell = np.arange(len(delta_weak))
forward = np.sum((2 * ell + 1) * np.exp(1j * delta_weak) * np.sin(delta_weak)) / kF
assert abs(forward.real / (np.pi * z_weak / (2 * kF)) - 1) < 0.02


# ---------- potentials of the example ----------
def tuned_kappa(target):
    return brentq(lambda q: friedel(phases(yukawa(q), kF)) - target,
                  0.9, 2.5, xtol=1e-7)


def tuned_depth(width):
    return brentq(lambda v: friedel(phases(gaussian(v, width), kF)) - charge,
                  0.005, 1.0, xtol=1e-8)


kappa = tuned_kappa(charge)
widths = np.array([1.0, 1.5]) / BOHR
depths = [tuned_depth(w) for w in widths]
cases = {
    "TF screened": yukawa(kappa_tf),
    "tuned screened": yukawa(kappa),
    "narrow Gaussian": gaussian(depths[0], widths[0]),
    "wide Gaussian": gaussian(depths[1], widths[1]),
}
shifts = {name: phases(pot, kF) for name, pot in cases.items()}
sigma = {name: transport(d, kF) for name, d in shifts.items()}
assert abs(friedel(shifts["TF screened"]) - charge) > 0.05
for name in list(cases)[1:]:
    assert abs(friedel(shifts[name]) - charge) < 1e-5
assert sigma["narrow Gaussian"] > 1.5 * sigma["wide Gaussian"]
delta = shifts["tuned screened"]
sig = sigma["tuned screened"]
ell = np.arange(len(delta))
assert abs(np.sum((ell + 1) ** 2 * differences(delta)) - np.pi * charge / 2) < 1e-5

# ---------- force from the full wavefunction and from angular quadrature ----------
r, u, d = solve(yukawa(kappa), kF, 1.0, 14, 25.0)
c, wc = np.polynomial.legendre.leggauss(40)
lw = np.arange(15)
legendre = np.array([eval_legendre(l, c) for l in lw])
coef = (2 * lw + 1) * 1j ** lw * np.exp(1j * d[:, 0])
psi = (u[:, :, 0] * coef / (kF * r)[:, None]) @ legendre
gradient = np.exp(-kappa * r) * (kappa / r + 1 / r ** 2)
force_direct = 2 * np.pi * DX * np.sum(r ** 3 * gradient * (np.abs(psi) ** 2 @ (wc * c)))
assert abs(force_direct / (kF ** 2 * sig) - 1) < 1e-3
amplitude = ((2 * ell + 1) * np.exp(1j * delta) * np.sin(delta) / kF) @ legendre[:13]
sigma_angle = 2 * np.pi * np.sum(wc * (1 - c) * np.abs(amplitude) ** 2)
assert abs(sigma_angle / sig - 1) < 1e-5

# ---------- displaced Fermi sphere ----------
kgrid = kF * np.linspace(0.8, 1.2, 21)
sigma_k = transport(solve(yukawa(kappa), kgrid, 1.0, 12, 25.0)[2], kgrid)
kernel = CubicSpline(kgrid, kgrid ** 4 * sigma_k)
primitive = kernel.antiderivative()
shift = 0.01 * kF
surface = shift * c + np.sqrt(kF ** 2 - shift ** 2 * (1 - c ** 2))
force_sphere = np.sum(wc * c * primitive(surface)) / (2 * np.pi ** 2)
assert abs(force_sphere / (density * kF * sig * shift) - 1) < 2e-3

# ---------- lower bound when only waves up to L scatter ----------
rng = np.random.default_rng(7)
for L in range(4):
    m = np.arange(1, L + 2)
    for z in (0.5, 1.0, 1.7, 3.2):
        eta = rng.uniform(-np.pi, np.pi, (40000, L + 1))
        eta[:, 0] = np.pi * z / 2 - eta[:, 1:] @ m[1:] ** 2
        distance = abs(z - 2 * round(z / 2))
        floor = 4 * distance ** 2 / ((L + 1) * (L + 2)) ** 2
        assert np.min(np.sin(eta) ** 2 @ m) >= floor - 1e-12
unit = 4 * np.pi / kF ** 2 * BOHR ** 2
p_phase = np.linspace(0, np.pi / 6, 20001)
s_phase = np.pi / 2 - 3 * p_phase
sp = np.sin(s_phase - p_phase) ** 2 + 2 * np.sin(p_phase) ** 2
best = np.argmin(sp)

# ---------- wind valence and force in laboratory units ----------
rho, current = resist_uohm_cm * 1e-8, current_ma_cm2 * 1e10
n_si = density / (BOHR * 1e-10) ** 3
k_si = kF / (BOHR * 1e-10)
tau = sc.m_e / (n_si * sc.e ** 2 * rho)
v_fermi = sc.hbar * k_si / sc.m_e
path = v_fermi * tau * 1e10
v_drift = current / (n_si * sc.e)
field = rho * current * 1e-10
n_ang = density / BOHR ** 3
valence = {name: -n_ang * path * s * BOHR ** 2 for name, s in sigma.items()}
force = {name: abs(z) * field for name, z in valence.items()}
au_speed = sc.physical_constants["atomic unit of velocity"][0]
force_au = density * kF * sig * v_drift / au_speed
assert abs(force_au * HARTREE / BOHR / force["tuned screened"] - 1) < 1e-6

# ---------- size of neglected effects ----------
kt = sc.k * temperature / sc.e
t = np.linspace(-15, 15, 3001)
k_t = np.sqrt(2 * (fermi_ev + kt * t) / HARTREE)
thermal = np.sum(kernel(k_t) / (4 * np.cosh(t / 2) ** 2)) * (t[1] - t[0])
thermal = thermal / kernel(kF) - 1
assert abs(thermal) < 0.01
relax_volume, jump, neighbour = 2.0, 3.0, 2.0
charge_relaxed = charge - n_ang * relax_volume
sigma_relaxed = transport(phases(yukawa(tuned_kappa(charge_relaxed)), kF), kF)
sigma_total = 4 * np.pi / kF ** 2 * np.sum((2 * ell + 1) * np.sin(delta) ** 2)
rescatter = np.sqrt(sigma_total / (4 * np.pi)) * BOHR / neighbour

# ---------- output ----------
print(f"Fermi energy {fermi_ev:.1f} eV, impurity charge {charge:.1f} e")
print(f"resistivity {resist_uohm_cm:.1f} uOhm cm, current {current_ma_cm2:.1f} MA/cm2")
print(f"temperature {temperature:.0f} K, kT {kt:.4f} eV")
print(f"kF {kF / BOHR:.4f} 1/A, density {n_ang:.4f} 1/A^3")
print(f"mean free path {path:.1f} A, field {field:.3e} V/A")
print("Charge test, Gaussian wells of width "
      f"{1.5 * BOHR:.4f} A:")
for name, depth, total, bound, from_phases in count_rows:
    print(f" {name}: depth {depth * HARTREE:.3f} eV, bound electrons {bound}")
    print(f"  counted {total:.4f}, from phases {from_phases:.4f} electrons")
print(f"TF screening length {BOHR / kappa_tf:.4f} A")
print(f"tuned screening length {BOHR / kappa:.4f} A")
for w, v in zip(widths, depths):
    print(f"Gaussian width {w * BOHR:.1f} A: tuned depth {v * HARTREE:.3f} eV")
for name in cases:
    ph = shifts[name]
    print(f"{name}: Friedel charge {friedel(ph):.4f} e")
    print(f"  phases l=0..3: {ph[0]:.4f} {ph[1]:.4f} {ph[2]:.4f} {ph[3]:.4f} rad")
    print(f"  sigma_tr {sigma[name] * BOHR ** 2:.4f} A^2, Z_wind {valence[name]:.2f}")
    print(f"  wind force {force[name]:.3e} eV/A")
print(f"tuned screened force {force['tuned screened'] * sc.e * 1e25:.3f} fN")
print(f"wind ratio TF/tuned {sigma['TF screened'] / sig:.3f}")
print("wind ratio narrow/wide Gaussian "
      f"{sigma['narrow Gaussian'] / sigma['wide Gaussian']:.2f}")
print(f"unit 4 pi/kF^2 = {unit:.4f} A^2")
print("s and p only, both phases >= 0, charge 1:")
print(f"  sigma_tr from {unit * sp.min():.4f} to {unit * sp.max():.4f} A^2")
print(f"  minimum at phases {s_phase[best]:.4f}, {p_phase[best]:.4f} rad")
print(f"  general lower bound for L=1: {unit / 9:.4f} A^2")
print(f"force test: wavefunction/formula {force_direct / (kF ** 2 * sig):.6f}")
print("displaced sphere/formula "
      f"{force_sphere / (density * kF * sig * shift):.6f}")
print("Neglected effects, tuned screened case:")
print(f"  thermal change of wind {thermal:.2e} (relative)")
print(f"  kF times mean free path {kF / BOHR * path:.1f}")
print(f"  drift/Fermi velocity {v_drift / v_fermi:.2e}")
print(f"  force x {jump:.0f} A jump / kT {force['tuned screened'] * jump / kt:.2e}")
print(f"  nominal direct/wind force {charge / abs(valence['tuned screened']):.4f}")
print(f"  locally displaced volume {relax_volume:.1f} A^3: charge {charge_relaxed:.4f} e")
print(f"  wind after relaxation / before {sigma_relaxed / sig:.3f}")
print(f"  scattered/incident amplitude at {neighbour:.0f} A: {rescatter:.3f}")
print("every check passed")
```

Printed output:

```
Fermi energy 10.0 eV, impurity charge 1.0 e
resistivity 4.0 uOhm cm, current 1.0 MA/cm2
temperature 500 K, kT 0.0431 eV
kF 1.6201 1/A, density 0.1436 1/A^3
mean free path 115.9 A, field 4.000e-08 V/A
Charge test, Gaussian wells of width 0.7938 A:
 shallow: depth 8.163 eV, bound electrons 0
  counted 0.5292, from phases 0.5292 electrons
 deep: depth 40.817 eV, bound electrons 2
  counted 3.2459, from phases 3.2459 electrons
TF screening length 0.5065 A
tuned screening length 0.4365 A
Gaussian width 1.0 A: tuned depth 7.790 eV
Gaussian width 1.5 A: tuned depth 2.417 eV
TF screened: Friedel charge 1.2963 e
  phases l=0..3: 1.1275 0.1904 0.0431 0.0113 rad
  sigma_tr 3.3314 A^2, Z_wind -55.43
  wind force 2.217e-06 eV/A
tuned screened: Friedel charge 1.0000 e
  phases l=0..3: 0.9861 0.1328 0.0257 0.0058 rad
  sigma_tr 2.8336 A^2, Z_wind -47.15
  wind force 1.886e-06 eV/A
narrow Gaussian: Friedel charge 1.0000 e
  phases l=0..3: 0.5061 0.2345 0.0558 0.0097 rad
  sigma_tr 0.6790 A^2, Z_wind -11.30
  wind force 4.519e-07 eV/A
wide Gaussian: Friedel charge 1.0000 e
  phases l=0..3: 0.2505 0.1776 0.0877 0.0324 rad
  sigma_tr 0.1578 A^2, Z_wind -2.63
  wind force 1.050e-07 eV/A
tuned screened force 3.022 fN
wind ratio TF/tuned 1.176
wind ratio narrow/wide Gaussian 4.30
unit 4 pi/kF^2 = 4.7878 A^2
s and p only, both phases >= 0, charge 1:
  sigma_tr from 1.2640 to 4.7878 A^2
  minimum at phases 0.5162, 0.3515 rad
  general lower bound for L=1: 0.5320 A^2
force test: wavefunction/formula 0.999999
displaced sphere/formula 0.999970
Neglected effects, tuned screened case:
  thermal change of wind -1.38e-05 (relative)
  kF times mean free path 187.7
  drift/Fermi velocity 2.32e-07
  force x 3 A jump / kT 1.31e-04
  nominal direct/wind force 0.0212
  locally displaced volume 2.0 A^3: charge 0.7128 e
  wind after relaxation / before 0.745
  scattered/incident amplitude at 2 A: 0.268
every check passed
```
